# Polar-phonon energy loss and the runaway field of GaAs electrons

## Problem

An electron moves in an isotropic parabolic band, $E=k^2/2m$, of a polar crystal at zero temperature. It loses energy by emitting longitudinal optical phonons of fixed energy $\omega$ through the Froehlich coupling. A uniform electric field of magnitude $F$ accelerates it.

1. Find the mean energy loss per unit path, $S(E)$, and show that it has one maximum.
2. Find the field $F_c$ above which an electron moving along the electric force gains energy on average at every energy. Evaluate it for GaAs.
3. Decide how far $F_c$ describes a population of electrons, which are deflected and lose energy in whole quanta.

Hartree atomic units are used in the derivation ($\hbar=e=m_e=4\pi\varepsilon_0=1$), so $F$ is also the magnitude of the force. Final fields are in kV/cm. The dielectric constants well above and well below the phonon frequency are $\varepsilon_\infty$ and $\varepsilon_s$, and

$$D=\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}.$$

For GaAs take the rough typical values $m=0.067$, $\omega=36$ meV, $\varepsilon_\infty=10.9$, $\varepsilon_s=12.9$, which give $D=0.01422$. The coupling is treated to lowest order, and one electron is considered at a time.

## First estimate by scaling

The lattice part of the polarization changes the energy of charges a distance $r$ apart by about $D/r$, and the force between them by about $D/r^2$. Two regimes fix the relevant length.

A fast electron travels a distance $b\sim v/\omega$ while the lattice responds. The polarization left behind at that distance pulls it back with a force

$$S\sim \frac{D}{b^2}=\frac{D\omega^2}{v^2}=\frac{mD\omega^2}{2E}=mD\omega\,\frac{\omega}{2E}.$$

The loss therefore falls with energy. On the other side, an electron with $E<\omega$ cannot emit at all. Between these limits $S$ must rise and then fall, with a maximum at an energy of order $\omega$. There the only length available is $1/\sqrt{m\omega}$, so the maximum is of order

$$F_0=m\omega D .$$

For GaAs, $\omega=0.036/27.211=1.323\times10^{-3}$ hartree, so $F_0=0.067\times1.323\times10^{-3}\times0.01422=1.261\times10^{-6}$ atomic units. One atomic unit of field is $5.142\times10^{6}$ kV/cm, hence $F_0=6.48$ kV/cm. Scaling cannot supply the numerical factor or the position of the maximum.

## Exact solution within the model

**The coupling.** Let the interaction of charges at $\mathbf r_i$ with the phonons be

$$\sum_{\mathbf q}M_q\left(b_{\mathbf q}\rho_{\mathbf q}+b^\dagger_{\mathbf q}\rho^*_{\mathbf q}\right),\qquad \rho_{\mathbf q}=\sum_i e^{i\mathbf q\cdot\mathbf r_i},$$

with $M_q$ real. For static charges, completing the square gives for each mode

$$\omega b^\dagger b+M(b\rho+b^\dagger\rho^*)=\omega\left(b^\dagger+\frac{M\rho}{\omega}\right)\left(b+\frac{M\rho^*}{\omega}\right)-\frac{M^2|\rho|^2}{\omega}.$$

For two like unit charges separated by $\mathbf r$, $|\rho_{\mathbf q}|^2=2+2\cos\mathbf q\cdot\mathbf r$. The part of the energy that depends on $\mathbf r$ is $-\sum_{\mathbf q}(2M_q^2/\omega)\cos\mathbf q\cdot\mathbf r$. It must turn the repulsion $1/(\varepsilon_\infty r)$ into $1/(\varepsilon_s r)$, so it must equal

$$-\frac Dr=-\frac1V\sum_{\mathbf q}\frac{4\pi D}{q^2}\cos\mathbf q\cdot\mathbf r .$$

Comparing terms, with $V$ the crystal volume,

$$M_q^2=\frac{2\pi\omega D}{Vq^2}.$$

**The emission rate.** Let the electron go from $\mathbf k$ to $\mathbf k'=\mathbf k-\mathbf q$, and let $\mu$ be the cosine of the angle between them. At zero temperature there is no absorption and no stimulated emission. The golden rule gives

$$\frac1\tau=2\pi\int\frac{V\,d^3k'}{(2\pi)^3}\,\frac{2\pi\omega D}{Vq^2}\,\delta\!\left(\frac{k^2}{2m}-\frac{k'^2}{2m}-\omega\right).$$

The azimuthal integral contributes $2\pi$, and the constants combine to $(2\pi)^3/(2\pi)^3=1$. Since $k'^2dk'=mk'\,dE'$, the delta function leaves

$$\frac1\tau=m\omega Dk'\int_{-1}^{1}\frac{d\mu}{k^2+k'^2-2kk'\mu}
=\frac{m\omega D}{k}\ln\frac{k+k'}{k-k'},$$

with $k'^2=k^2-2m\omega$. The last step uses $\int d\mu/q^2=(1/2kk')\ln[(k+k')^2/(k-k')^2]$.

Define $k_0=\sqrt{2m\omega}$ and $x=E/\omega=k^2/k_0^2$, and set $x=\cosh^2u$ with $u\ge0$. Then $k=k_0\cosh u$ and $k'=k_0\sinh u$, so the argument of the logarithm is $e^{u}/e^{-u}=e^{2u}$ and

$$\frac1\tau=\frac{2m\omega D\,u}{k}.$$

**Loss per unit path.** Each emission removes $\omega$, and the electron covers $v=k/m$ per unit time. Therefore

$$S=\frac{\omega}{v\tau}=\frac{2m^2\omega^2D\,u}{k^2}=\frac{2m^2\omega^2D\,u}{2m\omega\cosh^2u}
=F_0\frac{u}{\cosh^2u}=F_0\frac{\operatorname{arccosh}\sqrt x}{x}$$

for $x\ge1$, and $S=0$ for $x<1$.

**The maximum.** Differentiation gives

$$\frac{d}{du}\frac{u}{\cosh^2u}=\frac{1-2u\tanh u}{\cosh^2u}.$$

The function $2u\tanh u$ starts at zero and grows without bound, and its derivative $2\tanh u+2u/\cosh^2u$ is positive for $u>0$. It therefore equals 1 at one point. The slope of $S$ is positive before that point and negative after it. As $x$ increases with $u$, $S(E)$ has one maximum, at

$$2u\tanh u=1,\qquad u=0.7717,\qquad x=1.7235 .$$

To confirm the root, $\tanh u=\sqrt{1-1/x}=0.6479$ and $2\times0.7717\times0.6479=1.000$. The height is $S_{\max}/F_0=0.7717/1.7235=0.4477$.

**The critical field.** If the velocity makes an angle $\theta$ with the force, the mean energy changes along the path $\ell$ as

$$\frac{dE}{d\ell}=F\cos\theta-S(E).$$

For $\theta=0$ this is positive at every energy when $F>S_{\max}$. Hence

$$F_c=0.4477\,m\omega D .$$

In SI units, with $m$ now the band mass in kilograms and $\omega$ the angular frequency, $F_c=0.4477\,em\omega D/(4\pi\varepsilon_0\hbar)$. For GaAs,

$$F_c=0.4477\times6.483\ \text{kV/cm}=2.90\ \text{kV/cm},$$

or $5.65\times10^{-7}$ atomic units. The maximum lies at $1.7235\times36=62$ meV. The digits of $F_c$ follow from the chosen inputs and are not a measure of its accuracy: $D$ is a small difference of two larger numbers, and a change of 1% in $\varepsilon_s$ alone moves $F_c$ by about 5%.

**Below the critical field.** For $0<F<F_c$ the equation $S=F$ has two roots. At the lower one $S$ rises with energy: an aligned electron slightly above it loses energy and one slightly below it gains, so the balance is stable. At the upper root $S$ falls, the signs are reversed, and the balance is unstable. Between the roots $S>F\ge F\cos\theta$, so an electron loses energy on average whatever its direction. At $F_c/2$ this window extends from 38 to 267 meV. It closes as $F$ approaches $F_c$.

## Comparison of the estimate with the solution

The scaling estimate has the right combination of parameters and is 2.2 times too high when its unknown factor is set to one. At the maximum, $S/F_0$ is the product of $1/2x=0.290$ and the logarithm $2u=1.543$; the scaling argument fixes neither number.

At high energy, $u\approx\ln(2\sqrt x)$, and the solution becomes

$$S\approx F_0\frac{\ln 4x}{2x}.$$

The prefactor $F_0/2x$ is that of the retarded-polarization argument. The logarithm was missed because that argument kept one distance, whereas the electron excites wavevectors from $k-k'\approx m\omega/k=\omega/v$ to $k+k'\approx2k$. Their ratio is $2kv/\omega=4E/\omega=4x$.

Near threshold, $u\approx\sqrt{x-1}$ and $S\approx F_0\sqrt{x-1}$: the loss rises as the momentum of the available final states. Setting this equal to $F$ gives the lower balance energy at weak field, $x\approx1+(F/F_0)^2$. At $F_c/2$, where $F/F_0=0.224$, it gives 37.8 meV against the full result of 38.05 meV.

The golden-rule integral was also evaluated numerically, with the delta function replaced by a Gaussian of standard deviation $0.01\,\omega$. At $x=1.2$, 1.7, 4 and 10 the rates and losses agreed with the formulas to within 4 parts in $10^4$. A direct search for the maximum gave $x=1.7236$ and $S/F_0=0.44775$.

## What happens to a population

**Deflection.** An electron aligned with the force does not stay aligned. From $q^2=k^2+k'^2-2kk'\mu$ and $k^2-k'^2=2m\omega$, the forward momentum lost in one emission is

$$k-k'\mu=\frac{q^2+2m\omega}{2k}.$$

Averaged over emissions, the second term gives a loss per unit time $m\omega/(k\tau)=\omega/(v\tau)=S$. In the first term $q^2$ cancels the $1/q^2$ of the coupling, so the angular integral is simply 2 and the contribution is $m\omega Dk'\times2/(2k)=F_0\tanh u$. The total is

$$P=F_0\left(\frac{u}{\cosh^2u}+\tanh u\right).$$

At 62 meV this is $6.483\times(0.4477+0.6479)=7.10$ kV/cm. A field of 2.90 kV/cm can replace the energy of an aligned electron there, but not its forward momentum. Taken alone, this suggests that a population needs more than $F_c$ to run away.

**Fluctuations.** The quantum of 36 meV is not small beside 62 meV, so averaging the loss is a crude step. The mean path per phonon at the maximum is $\omega/F_c=124$ nm, and some electrons go much farther. For an aligned electron, the probability of emission in $d\ell$ is $S\,d\ell/\omega$, and without emission $d\ell=\omega\,dx/F$. The probability of climbing from $x=1$ to $x_2$ without emitting is

$$\exp\left(-\int_1^{x_2}\frac{S}{F}\,dx\right).$$

At $F=F_c$, $S/F\le1$, so this is at least $e^{-(x_2-1)}$. An aligned electron thus rises one full quantum above threshold without emitting with a probability of at least 37%. The bound does not cover other directions: for an electron that crosses the threshold with a cosine of 0.6 to the force the probability is about 31%. Fluctuations favour escape, while deflection hinders it.

**Simulation of both effects.** Measure momentum in $k_0$ and time in $1/(\alpha\omega)$, where $\alpha=D\sqrt{m/2\omega}$ is the Froehlich constant. Since $\alpha\omega k_0=m\omega D=F_0$, the motion between emissions is $dk_z/dt=F/F_0$ and the emission rate is $2\operatorname{arccosh}(k)/k$ for $k>1$. Final directions are weighted by $1/q^2$. Material parameters enter only when the units are converted.

For each field, 1000 electrons started from rest and were followed for 25.5 ps. Energies were averaged over the 2.55 ps before half time and before the end. The last column gives the fraction that finished above 0.29 eV. With 1000 electrons the final mean energy carries a sampling error of about 7% at $F_c$ and about 2% at $3F_c$.

| $F/F_c$ | Field (kV/cm) | Mean energy, half time → end (eV) | Fraction |
|---|---|---|---|
| 0.5 | 1.45 | 0.029 → 0.030 | 0.000 |
| 1.0 | 2.90 | 0.39 → 1.9 | 0.34 |
| 1.5 | 4.35 | 5.3 → 28 | 0.97 |
| 3.0 | 8.71 | 63 → 279 | 1.000 |

At $F_c$ about a third of the population is above 0.29 eV at the end of the run, about 70% has reached that energy at some time, and the mean energy is still rising. The population as a whole is far from aligned: near the end of that run the mean forward velocity is about half of the mean speed. The electrons that get through are mostly well aligned, with a mean cosine to the force of about 0.93 when they first reach 0.29 eV. Deflection therefore does not raise the threshold above $F_c$ on this time scale. Fluctuations make the escape possible: with averaged loss, an electron starting from rest could not pass the maximum at this field, because $S=F_c\ge F_c\cos\theta$ there. At half the critical field the mean energy is steady over the 25.5 ps followed, and it lies below the 38 meV of the averaged balance. In these runs, appreciable escape sets in somewhere between 1.45 and 2.90 kV/cm.

The energies of many electronvolts belong to the unlimited parabolic band and have no meaning for GaAs. Their growth does follow from the formula for $P$. At high energy $P$ tends to the constant $F_0$ while $S$ vanishes. The field force is constant, and emissions turn the momentum at a rate of about $F_0/k$. Scaling momentum and time by the same factor then leaves the equations of motion unchanged, so momentum grows in proportion to time, and energy as its square. The two averaging intervals are centred at 11.5 and 24.3 ps, so the expected ratio is $(24.3/11.5)^2\approx4.5$; the run at $3F_c$ gives $279/62.7=4.45$. The run at $1.5F_c$ gives 5.3, so it has not yet settled into this law.

The same limit shows why $F_c$ is not a strict boundary. For $F\ll F_0$, a fast population has a mean alignment of about $F/F_0$, at which the force balances the momentum loss. It then gains energy of order $F^2/F_0$ per unit path, while $S$ goes to zero, so heating wins at a high enough energy. At $F_c/2$ the condition $\ln(4x)/2x=(0.224)^2$ gives $x\approx50$, or about 2 eV. This estimate suggests that the ideal model has no permanent steady state even there, but the energy required is far outside the range of the parabolic band.

## GaAs beside the model

**Temperature.** At 300 K the phonon occupation is $N=0.33$. Emission is multiplied by $N+1$, and absorption appears with $k'^2=k^2+k_0^2$. The same angular integral then gives $\operatorname{arcsinh}\sqrt x$ in place of $\operatorname{arccosh}\sqrt x$, so the net loss for $x>1$ is

$$S_T=\frac{F_0}{x}\left[(N+1)\operatorname{arccosh}\sqrt x-N\operatorname{arcsinh}\sqrt x\right].$$

Its maximum is 2.57 kV/cm, at 73 meV. The averaged critical field of an aligned electron is thus 11% lower than at zero temperature: absorption returns more energy than stimulated emission removes. Both processes also deflect the electrons more often, so it does not follow that a warm population escapes more easily.

**Band shape.** With $E(1+aE)=k^2/2m$ and a rough $a=0.61$ per eV, the velocity is divided by $1+2aE$ and the density of final states is increased. The maximum loss becomes 3.07 kV/cm, 6% above the parabolic value. This figure leaves out the change of the band-state overlap, which is not negligible here: in a simple two-band form it lowers the maximum to about 2.97 kV/cm and so removes more than half of the rise.

**Other valleys.** The assumption that real GaAs breaks most severely is the single unlimited band. The L valleys lie roughly 0.29 eV above the band minimum, and electrons that reach this energy can transfer to them. Their larger mass lowers the velocity, which leads to negative differential resistance and the Gunn effect. The field at which this sets in is roughly 3 kV/cm, close to $F_c$. The closeness supports the order of magnitude, not the second digit, given the corrections above. At $1.5F_c$ an aligned electron with averaged loss needs a path of 1.2 µm from rest to reach 0.29 eV, so in a much shorter device the uniform-field runaway has no room to develop.

**Breakdown.** Polar runaway is not avalanche breakdown. Creating an electron–hole pair requires at least about the gap energy, 1.42 eV. At $F_c$ even an electron that lost nothing would need 4.9 µm to gain it, and transfer to the L valleys intervenes first. Avalanche fields in GaAs are of the order of hundreds of kV/cm, about a hundred times $F_c$.

**Weak coupling and low density.** The Froehlich constant is 0.072, and $1/\tau$ at the maximum is 8% of $\omega$, so the golden rule is reasonable here. At an electron density of $10^{15}$ cm$^{-3}$ the plasma energy is 1.4 meV and the zero-temperature Fermi energy is 0.5 meV. Both are small beside 36 meV, which justifies neglecting screening and degeneracy at that doping. Heavy doping would need a separate treatment. Impurity and acoustic-phonon scattering are also left out, and their effect has not been sized.

## Computed results

```
band mass: 0.067 electron masses
phonon energy: 36.0 meV
eps_inf, eps_static: 10.9, 12.9
D = 1/eps_inf - 1/eps_static: 0.014224
Froehlich constant alpha: 0.0716
field scale F0/e: 6.483 kV/cm
u at maximum: 0.77170
x = E/phonon energy at maximum: 1.72354
maximum of S/F0: 0.44774
electron energy at maximum: 62.05 meV
critical field Fc: 2.903 kV/cm
critical field Fc: 5.6451e-07 atomic units
mean path per phonon at maximum: 124.0 nm
golden rule check, largest relative error: 4.0e-04
direct maximum: x = 1.7236, S/F0 = 0.44775
stable balance energy at Fc/2: 38.05 meV
unstable balance energy at Fc/2: 266.8 meV
forward momentum loss at maximum, as a field: 7.10 kV/cm
phonon occupation at 300 K: 0.3306
peak net loss at 300 K, as a field: 2.573 kV/cm
its electron energy: 72.7 meV
nonparabolicity: 0.61 per eV
peak loss with nonparabolicity, as a field: 3.067 kV/cm
L-valley energy: 0.29 eV
S at L-valley energy, as a field: 1.371 kV/cm
forward path from rest to L-valley energy at 1.5 Fc: 1241 nm
band gap: 1.42 eV
least path to gain the gap energy at Fc: 4.89 um
hbar/tau over phonon energy at maximum: 0.0841
electron density: 1.0e+15 cm^-3
plasma energy: 1.37 meV
Fermi energy at T = 0: 0.544 meV
simulation: 1000 electrons per field, 25.5 ps
averages over the 2.55 ps before half time and before the end
F = 0.5 Fc (1.45 kV/cm): mean energy 29.4 then 29.8 meV
   mean forward speed / mean speed 0.722, fraction above L energy 0.000
F = 1.0 Fc (2.90 kV/cm): mean energy 390.6 then 1898.6 meV
   mean forward speed / mean speed 0.527, fraction above L energy 0.343
F = 1.5 Fc (4.35 kV/cm): mean energy 5273.9 then 28196.5 meV
   mean forward speed / mean speed 0.562, fraction above L energy 0.972
F = 3.0 Fc (8.71 kV/cm): mean energy 62671.0 then 279201.5 meV
   mean forward speed / mean speed 0.725, fraction above L energy 1.000
```
